# Why one ring intensity spectrum allows two propagation losses: a program that tests the result

```python
"""All-pass ring: intensity determines {a, r} but not which one is a.

a: round-trip field amplitude; r: coupler field self-coupling.
phase: round-trip phase, zero on resonance; time factor exp(-i omega t).
Claim: T(phase; a, r) = T(phase; r, a), with exactly these two solutions.
The reference spectra come from linear equations for the waves in the ring.
"""
import numpy as np
from scipy.constants import c as light_speed, h as planck
from scipy.optimize import brentq, curve_fit, least_squares


def solve_ring(phase, a, r, coupler_amp=1.0, reflection=0.0):
    """Return output field and forward ring field for unit input.

    coupler_amp multiplies all coupler amplitudes (1 means lossless).
    reflection is the power reflection of one lossless scatterer in the ring.
    """
    phase = np.atleast_1d(np.asarray(phase, dtype=float))
    trip = a * np.exp(1j * phase)
    cross = np.sqrt(1 - r**2)
    through = np.sqrt(1 - reflection)
    back = 1j * np.sqrt(reflection)
    # Unknowns: forward and backward waves leaving the coupler,
    # then forward and backward waves returning to it.
    matrix = np.zeros((phase.size, 4, 4), dtype=complex)
    for i in range(4):
        matrix[:, i, i] = 1
    matrix[:, 0, 2] = -coupler_amp * r
    matrix[:, 1, 3] = -coupler_amp * r
    matrix[:, 2, 0] = -through * trip
    matrix[:, 2, 1] = -back * trip
    matrix[:, 3, 1] = -through * trip
    matrix[:, 3, 0] = -back * trip
    source = np.zeros((phase.size, 4, 1), dtype=complex)
    source[:, 0, 0] = 1j * coupler_amp * cross
    waves = np.linalg.solve(matrix, source)[:, :, 0]
    output = coupler_amp * r + 1j * coupler_amp * cross * waves[:, 2]
    return output, waves[:, 0]


def intensity(phase, a, r, **options):
    return np.abs(solve_ring(phase, a, r, **options)[0])**2


def formula_T(phase, a, r):
    denominator = 1 - 2*a*r*np.cos(phase) + (a*r)**2
    return 1 - (1-a**2)*(1-r**2)/denominator


def read_dip(a, r):
    """Measure minimum and half-depth phase of a solved spectrum."""
    minimum = intensity(0.0, a, r)[0]
    level = (1 + minimum) / 2
    half_phase = brentq(lambda x: intensity(x, a, r)[0] - level,
                        1e-9, np.pi, xtol=1e-13)
    return minimum, half_phase


def invert_dip(minimum, half_phase):
    s = np.sin(half_phase / 2)
    product = (np.sqrt(1 + s**2) - s)**2
    difference = (1 - product) * np.sqrt(minimum)
    root = np.sqrt(difference**2 + 4*product)
    return product, difference, (root+difference)/2, (root-difference)/2


# Rough silicon-ring inputs
length_cm = 0.2
length_m = length_cm / 100
wavelength_nm = 1550.0
group_index = 4.2
true_loss = 2.0
coupling_1, coupling_2 = 0.20, 0.35


def amplitude(loss_db_cm):
    return 10**(-loss_db_cm * length_cm / 20)


def loss_from(amplitude_value):
    return -20*np.log10(amplitude_value) / length_cm


a = amplitude(true_loss)
r = np.sqrt(1 - coupling_1)
r2 = np.sqrt(1 - coupling_2)
phase = np.linspace(-np.pi, np.pi, 801)

# Exchange, closed form and power balance
field, ring_field = solve_ring(phase, a, r)
swapped_field, swapped_ring = solve_ring(phase, r, a)
T = np.abs(field)**2
exchange_error = np.max(np.abs(T - np.abs(swapped_field)**2))
assert exchange_error < 1e-11
assert np.allclose(T, formula_T(phase, a, r), atol=1e-11)
z = np.exp(1j*phase)
assert np.allclose(field, (r-a*z)/(1-r*a*z), atol=1e-11)
assert np.allclose(1-T, (1-a**2)*np.abs(ring_field)**2, atol=1e-11)

# Inversion of measured dip features
T_min, half_phase = read_dip(a, r)
product, difference, high, low = invert_dip(T_min, half_phase)
assert np.allclose([high, low], [a, r], atol=1e-8)
false_loss = loss_from(low)
assert abs(false_loss + 10*np.log10(1-coupling_1)/length_cm) < 1e-5

# Search for any further zero-residual solutions
rng = np.random.default_rng(12)
found = []
for start in rng.uniform(0.5, 0.99, size=(20, 2)):
    result = least_squares(lambda q: formula_T(phase, q[0], q[1]) - T,
                           start, bounds=(0.05, 0.99999),
                           ftol=1e-13, xtol=1e-13, gtol=1e-13)
    if result.cost < 1e-14:
        found.append(result.x)
found = np.array(found)
assert len(found) >= 2
is_true = np.max(np.abs(found - [a, r]), axis=1) < 1e-5
is_false = np.max(np.abs(found - [r, a]), axis=1) < 1e-5
assert np.all(is_true | is_false) and is_true.any() and is_false.any()

# Noisy fit from starting points on opposite sides of critical coupling
noise = 0.005
data = T + rng.normal(0, noise, phase.size)
fits, fit_loss, fit_error, fit_rms = [], [], [], []
for start in [(0.97, 0.85), (0.85, 0.97)]:
    values, covariance = curve_fit(formula_T, phase, data, p0=start,
                                   ftol=1e-13, xtol=1e-13)
    fits.append(values)
    fit_loss.append(loss_from(values[0]))
    fit_error.append(20/np.log(10)/length_cm
                     * np.sqrt(covariance[0, 0])/values[0])
    fit_rms.append(np.sqrt(np.mean((formula_T(phase, *values)-data)**2)))
assert np.allclose(fits[0], fits[1][::-1], atol=1e-5)
assert abs(fit_rms[0] - fit_rms[1]) < 1e-9
assert abs(fit_loss[0] - true_loss) < 5*fit_error[0]
assert fit_loss[1] - fit_loss[0] > 10*max(fit_error)

# Phase, delay and circulating power distinguish the candidates
trip_time_ps = group_index*length_m/light_speed*1e12
fine_phase = np.linspace(-np.pi, np.pi, 4001)
windings, delays, buildups = [], [], []
for aa, rr in [(a, r), (r, a)]:
    t_fine = solve_ring(fine_phase, aa, rr)[0]
    angle = np.unwrap(np.angle(t_fine))
    windings.append((angle[-1]-angle[0])/(2*np.pi))
    step = 1e-5
    t_pair = solve_ring([-step, step], aa, rr)[0]
    slope = np.angle(t_pair[1]/t_pair[0])/(2*step)
    formula_slope = aa*(1-rr**2)/((aa-rr)*(1-aa*rr))
    assert abs(slope/formula_slope - 1) < 1e-5
    delays.append(slope*trip_time_ps)
    buildup = np.abs(solve_ring(0.0, aa, rr)[1][0])**2
    assert abs(buildup - (1-rr**2)/(1-aa*rr)**2) < 1e-9
    buildups.append(buildup)
assert np.allclose(windings, [1, 0], atol=1e-8)
assert delays[0] > 0 > delays[1]

# A second coupling strength, with equal and then slightly unequal loss
pair_1 = np.array([loss_from(high), loss_from(low)])
second_pairs, matches = [], []
for second_loss in [true_loss, 1.1*true_loss]:
    dip = read_dip(amplitude(second_loss), r2)
    pair_2 = np.array([loss_from(x) for x in invert_dip(*dip)[2:]])
    gaps = np.abs(pair_1[:, None] - pair_2[None, :])
    i, j = np.unravel_index(np.argmin(gaps), gaps.shape)
    second_pairs.append(pair_2)
    matches.append((pair_1[i], pair_2[j]))
    assert np.allclose(matches[-1], [true_loss, second_loss], atol=1e-5)

# Coupler excess loss
coupler_power = 0.99
g = np.sqrt(coupler_power)
lossy_T = intensity(phase, a, r, coupler_amp=g)
assert np.allclose(lossy_T, g**2*formula_T(phase, g*a, r), atol=1e-11)
lossy_swap = intensity(phase, r/g, g*a, coupler_amp=g)
assert np.allclose(lossy_T, lossy_swap, atol=1e-11)
coupler_bias = loss_from(g*a) - true_loss

# Backscatter at three assumed levels
reflections = [1e-5, 1e-4, 1e-3]
back_mismatch = [np.max(np.abs(intensity(phase, a, r, reflection=x)
                             - intensity(phase, r, a, reflection=x)))
                 for x in reflections]
assert back_mismatch[1] > 1e-3
assert back_mismatch[0] < back_mismatch[1] < back_mismatch[2]

# Coupler dispersion: rough relative slope of power coupling
fsr_nm = wavelength_nm**2/(group_index*length_m*1e9)
width_pm = fsr_nm*half_phase/np.pi*1000
dispersion = 0.01
local_coupling = coupling_1*(1-dispersion*fsr_nm*phase/(2*np.pi))
dispersive_T = formula_T(phase, a, np.sqrt(1-local_coupling))
dispersion_mismatch = np.max(np.abs(dispersive_T - formula_T(phase, r, a)))
assert dispersion_mismatch < noise
edge_losses = []
for offset_nm in [-20, 20]:
    edge_r = np.sqrt(1-coupling_1*(1+dispersion*offset_nm))
    edge_losses.append(loss_from(invert_dip(*read_dip(a, edge_r))[3]))
assert edge_losses[0] < false_loss < edge_losses[1]

# Heating and nonlinear absorption, using rough silicon and oxide values
input_W = 10e-6
oxide_thickness, heat_width, oxide_conductivity = 2e-6, 3e-6, 1.4
thermal_resistance = oxide_thickness/(oxide_conductivity
                                     * heat_width*length_m)
temperature_rise = input_W*(1-T_min)*thermal_resistance
thermo_optic = 1.8e-4
heat_shift_pm = (wavelength_nm*1000*thermo_optic/group_index
                 * temperature_rise)
mode_area, tpa_coefficient = 1e-13, 5e-12
ring_intensity = input_W*buildups[0]/mode_area
db_per_cm = 10/np.log(10)/100
tpa_loss = tpa_coefficient*ring_intensity*db_per_cm
photon_energy = planck*light_speed/(wavelength_nm*1e-9)
carrier_lifetime, carrier_cross_section = 1e-9, 1.45e-21
carriers = (carrier_lifetime*tpa_coefficient*ring_intensity**2
            / (2*photon_energy))
carrier_loss = carrier_cross_section*carriers*db_per_cm
assert heat_shift_pm < 0.05*width_pm
assert tpa_loss + carrier_loss < 0.01*true_loss

print(f"Ring length: {length_m*1000:.1f} mm; group index: {group_index:.1f}")
print(f"Wavelength: {wavelength_nm:.0f} nm; true loss: {true_loss:.2f} dB/cm")
print(f"Power coupling, rings 1 and 2: {coupling_1:.2f}, {coupling_2:.2f}")
print(f"True a and r, ring 1: {a:.6f}, {r:.6f}")
print(f"Exchange error in T: {exchange_error:.1e}")
print(f"Minimum T: {T_min:.5f}; half-depth phase: {half_phase:.5f} rad")
print(f"Recovered product and difference: {product:.6f}, {difference:.6f}")
print(f"Recovered amplitude pair: {high:.6f}, {low:.6f}")
print(f"Two possible losses: {pair_1[0]:.3f}, {pair_1[1]:.3f} dB/cm")
print(f"FSR: {fsr_nm:.4f} nm; full width at half depth: {width_pm:.2f} pm")
print(f"Random starts: 20; zero-residual fits: {len(found)}")
print(f"Fits at true, exchanged pair: {is_true.sum()}, {is_false.sum()}")
print(f"Noise standard deviation in T: {noise:.4f}; points: {phase.size}")
for name, value, error, rms in zip(["a>r", "a<r"], fit_loss,
                                   fit_error, fit_rms):
    print(f"Noisy fit {name}: {value:.3f} +/- {error:.3f} dB/cm, "
          f"rms {rms:.6f}")
print(f"Round-trip time: {trip_time_ps:.3f} ps")
print(f"Phase turns per FSR, true/exchanged: "
      f"{abs(windings[0]):.0f}, {abs(windings[1]):.0f}")
print(f"Resonant delay, true/exchanged: {delays[0]:.1f}, {delays[1]:.1f} ps")
print(f"Ring/input power, true/exchanged: "
      f"{buildups[0]:.3f}, {buildups[1]:.3f}")
for name, pair, match in zip(["equal loss", "10% higher loss"],
                             second_pairs, matches):
    print(f"Ring 2, {name}: candidates {pair[0]:.3f}, {pair[1]:.3f} dB/cm")
    print(f"  closest losses, rings 1 and 2: "
          f"{match[0]:.3f}, {match[1]:.3f} dB/cm")
print(f"Coupler power transmission with excess loss: {coupler_power:.2f}")
print(f"Loss bias on true branch, scale also fitted: {coupler_bias:.3f} dB/cm")
for level, mismatch in zip(reflections, back_mismatch):
    print(f"Back reflection {level:.0e}: exchange mismatch {mismatch:.5f}")
print(f"Relative coupling slope: {dispersion*100:.1f} %/nm")
print(f"Dispersion mismatch over one FSR: {dispersion_mismatch:.2e}")
print(f"False loss at -20, +20 nm: "
      f"{edge_losses[0]:.3f}, {edge_losses[1]:.3f} dB/cm")
print(f"Input power: {input_W*1e6:.1f} uW")
print(f"Thermal resistance: {thermal_resistance:.1f} K/W")
print(f"Heating bound: {temperature_rise*1000:.3f} mK, "
      f"{heat_shift_pm:.3f} pm")
print(f"Two-photon loss: {tpa_loss:.2e} dB/cm")
print(f"Free-carrier loss: {carrier_loss:.2e} dB/cm")
print("finished without a failed check")
```

Printed output:

```
Ring length: 2.0 mm; group index: 4.2
Wavelength: 1550 nm; true loss: 2.00 dB/cm
Power coupling, rings 1 and 2: 0.20, 0.35
True a and r, ring 1: 0.954993, 0.894427
Exchange error in T: 1.8e-15
Minimum T: 0.17249; half-depth phase: 0.15795 rad
Recovered product and difference: 0.854171, 0.060565
Recovered amplitude pair: 0.954993, 0.894427
Two possible losses: 2.000, 4.846 dB/cm
FSR: 0.2860 nm; full width at half depth: 14.38 pm
Random starts: 20; zero-residual fits: 20
Fits at true, exchanged pair: 9, 11
Noise standard deviation in T: 0.0050; points: 801
Noisy fit a>r: 2.003 +/- 0.004 dB/cm, rms 0.004929
Noisy fit a<r: 4.825 +/- 0.014 dB/cm, rms 0.004929
Round-trip time: 28.019 ps
Phase turns per FSR, true/exchanged: 1, 0
Resonant delay, true/exchanged: 605.9, -249.7 ps
Ring/input power, true/exchanged: 9.405, 4.138
Ring 2, equal loss: candidates 2.000, 9.354 dB/cm
  closest losses, rings 1 and 2: 2.000, 2.000 dB/cm
Ring 2, 10% higher loss: candidates 2.200, 9.354 dB/cm
  closest losses, rings 1 and 2: 2.000, 2.200 dB/cm
Coupler power transmission with excess loss: 0.99
Loss bias on true branch, scale also fitted: 0.218 dB/cm
Back reflection 1e-05: exchange mismatch 0.00067
Back reflection 1e-04: exchange mismatch 0.00664
Back reflection 1e-03: exchange mismatch 0.06190
Relative coupling slope: 1.0 %/nm
Dispersion mismatch over one FSR: 1.93e-05
False loss at -20, +20 nm: 3.786, 5.959 dB/cm
Input power: 10.0 uW
Thermal resistance: 238.1 K/W
Heating bound: 1.970 mK, 0.131 pm
Two-photon loss: 2.04e-04 dB/cm
Free-carrier loss: 1.09e-06 dB/cm
finished without a failed check
```
